# Appendix: Effective-medium rigidity of the braced square lattice, solved on four sites

## A.1 Model and conventions

Point sites form a square lattice of spacing $\ell$ in $d=2$ dimensions. Harmonic central-force springs, unstretched at rest, join them. Sides run along $\hat x$ and $\hat y$. Braces run along both diagonals of every square and cross without touching. Each site has four side neighbours and four diagonal neighbours, so the complete lattice has $z=8$ and four springs per site.

A spring $b$ with unit direction $\hat n$ from site $i$ to site $j$ has the extension $e_b=\hat n\cdot(\mathbf u_j-\mathbf u_i)$ for small displacements $\mathbf u$. Collect the displacements in one vector $U$ and write $e_b=b^{T}U$. The stiffness matrix is

$$K=\sum_b k_b\,b\,b^{T},$$

and the elastic energy is $\tfrac12U^{T}KU$. $K^{+}$ denotes the inverse of $K$ on its nonzero modes and zero on its null space.

Two kinds of disorder are treated:

- **All springs random.** Every side and every brace is present independently with probability $p$.
- **Braces random.** All sides are present, and every brace is present independently with probability $P$.

The smallest periodic version used here has $2\times2$ sites. From each site $(m,n)$, with $m,n\in\{0,1\}$, one spring runs along each of the steps $(1,0)$, $(0,1)$, $(1,1)$ and $(1,-1)$, with site indices taken modulo 2. This gives $N=4$ sites, 8 displacement components, 8 sides and 8 braces. Two springs that join the same pair of sites around opposite ways of the torus count as separate springs.

## A.2 The effective-medium condition

Replace the random network by a uniform one whose springs have stiffness $k_m$. Under a macroscopic strain, a chosen spring of this medium has extension $e_0$. Now give this one spring the stiffness $k'$. The additional displacement $\delta U$ obeys

$$K_m\,\delta U=-(k'-k_m)\,e\,b,\qquad e=e_0+b^{T}\delta U .$$

Define the *share* of the spring as

$$h=k_m\,b^{T}K_m^{+}b .$$

Projecting the first equation on $b$ gives

$$\frac{e}{e_0}=\frac{k_m}{k_m+(k'-k_m)h}.\tag{A1}$$

The effective-medium condition demands that the extension averaged over the random value $k'$ equals $e_0$. With $k'=k$ at probability $p$ and $k'=0$ at probability $1-p$, it reads

$$p\,\frac{k-k_m}{k_m(1-h)+hk}=(1-p)\,\frac{k_m}{k_m(1-h)} .$$

Clearing the denominators gives $k_m(1-h)=k(p-h)$, hence

$$\frac{k_m}{k}=\frac{p-h}{1-h},\qquad 0<h<1,\quad p>h.\tag{A2}$$

At $p=h$ the effective stiffness reaches zero. Below this point the formula would give a negative stiffness, so the effective medium there is taken to have $k_m=0$.

## A.3 The trace sum rule and the general statement

For any network of springs with stiffness $k_b$, cyclic permutation inside the trace gives

$$\sum_b h_b=\sum_b k_b\,b^{T}K^{+}b=\operatorname{tr}(K^{+}K)=M,\tag{A3}$$

where $M$ is the number of nonzero modes. If all $N_b$ springs have the same share, then $h=M/N_b$, whatever the value of $k_m$. Equation (A2) becomes a straight line with threshold

$$p^{*}=\frac{M}{N_b}.$$

At this threshold the mean number of springs, $p^{*}N_b$, equals the number of modes to be held. This is the Maxwell count.

A periodic lattice whose zero modes are the $d$ translations alone has $M=dN-d$ and $N_b=zN/2$. Therefore

$$p^{*}_N=\frac{2d}{z}\left(1-\frac1N\right)\;\longrightarrow\;p^{*}=\frac{2d}{z}\quad(N\to\infty),\qquad
\frac{k_m}{k}=\frac{p-p^{*}}{1-p^{*}} .\tag{A4}$$

The premises are independent dilution of all springs, equal shares and the single-spring condition of Section A.2.

## A.4 Four sites: modes and shares

Let the sides have stiffness $k$ and the braces $\kappa$. On the $2\times2$ torus the plane waves have wavevectors with components $0$ or $\pi$ in units of $1/\ell$. A spring with step $\boldsymbol\delta$ contributes $2(1-\cos\mathbf q\cdot\boldsymbol\delta)\,\hat n\hat n^{T}$ times its stiffness. The modes follow directly.

| Wavevector | Displacement | Eigenvalue of $K$ |
|---|---|---|
| $(0,0)$ | both translations | $0,\;0$ |
| $(\pi,0)$ | along $\hat x$ | $4(k+\kappa)$ |
| $(\pi,0)$ | along $\hat y$ | $4\kappa$ |
| $(0,\pi)$ | along $\hat y$ | $4(k+\kappa)$ |
| $(0,\pi)$ | along $\hat x$ | $4\kappa$ |
| $(\pi,\pi)$ | both directions | $4k,\;4k$ |

At $(\pi,\pi)$ the two ends of every brace move together, so the braces store no energy. In the two modes with eigenvalue $4\kappa$ whole rows or columns slide, and the sides store no energy.

A side along $\hat x$ is strained by the $\hat x$ modes at $(\pi,0)$ and $(\pi,\pi)$. Averaging over the four wavevectors gives its share,

$$h_s=\frac14\left[\frac{4k}{4(k+\kappa)}+\frac{4k}{4k}\right]=\frac14\left[1+\frac{k}{k+\kappa}\right].$$

A brace is strained at $(\pi,0)$ and at $(0,\pi)$. Its direction has equal weights $\tfrac12$ on $\hat x$ and $\hat y$, so

$$h_b=\frac14\cdot2\cdot\frac{4\kappa}{2}\left[\frac1{4(k+\kappa)}+\frac1{4\kappa}\right]=\frac14\left[1+\frac{\kappa}{k+\kappa}\right].\tag{A5}$$

The sum $8h_s+8h_b=6$ is the number of nonzero modes, as (A3) requires.

## A.5 All springs random: the straight line in closed form

For equal springs, $\kappa=k$, equation (A5) and its companion give $h_s=h_b=3/8$. One common $k_m$ then satisfies the conditions for sides and braces together:

$$\boxed{\;\frac{k_m}{k}=\frac{p-3/8}{1-3/8}=\frac{8p-3}{5}\;}\tag{A6}$$

This is the general line (A4) with $d=2$, $z=8$ and $N=4$, for which $p^{*}_4=\tfrac12\cdot\tfrac34=\tfrac38$. On average 6 of the 16 springs are present at this threshold, one for each nonzero mode.

**Moduli.** Let $\gamma=2\varepsilon_{xy}$. In a uniform strain the squared extensions of the two sides belonging to one site are $\ell^2\varepsilon_{xx}^2$ and $\ell^2\varepsilon_{yy}^2$. Those of its two braces are $\tfrac12\ell^2(\varepsilon_{xx}+\varepsilon_{yy}\pm\gamma)^2$. Every site of the uniform medium is a centre of inversion, so the uniform strain leaves no net force on it. The energy per area is

$$w=\tfrac12k_s(\varepsilon_{xx}^2+\varepsilon_{yy}^2)+\tfrac12k_b\left[(\varepsilon_{xx}+\varepsilon_{yy})^2+\gamma^2\right],$$

with effective side and brace stiffnesses $k_s$ and $k_b$. Hence

$$C_{11}=k_s+k_b,\qquad C_{12}=C_{44}=k_b.\tag{A7}$$

With $k_s=k_b=k_m$, all three moduli are proportional to $k_m$ and vanish linearly at $p=3/8$.

**Numbers.** Take an assumed spring stiffness $k=$ 20 N/m and $p=$ 0.8. Then $k_m/k=$ 0.680, so $C_{11}=$ 27.2 N/m and $C_{12}=C_{44}=$ 13.6 N/m.

The self-consistency can be followed by hand. By (A1), a present spring stretches by 0.850 times the medium value, and the place of a missing spring stretches by 1.60 times that value. Weighted with $p$ and $1-p$, the two factors average to 1.

## A.6 Comparison with the average over all configurations

The four-site torus has $2^{16}$ spring configurations. Let $E_1$ be the energy of the complete network at a fixed macroscopic strain, and let $\langle E\rangle(p)$ be the average of the minimised energy over all configurations. Two properties of this average follow without the effective-medium condition.

**Slope at the complete lattice.** Lower the stiffness $k'$ of one spring from $k$ to 0, starting from the complete network. At the energy minimum $dE/dk'=\tfrac12e^2$, where $e$ is given by (A1) with $k_m=k$. The energy lost is

$$\int_0^k\frac{e_0^2}{2}\,\frac{dk'}{(1-h+hk'/k)^2}=\frac{k e_0^2}{2}\,\frac1{1-h}.$$

Since the springs are independent, $d\langle E\rangle/dp$ at $p=1$ is the sum of these losses over all springs. With equal shares,

$$\left.\frac{1}{E_1}\frac{d\langle E\rangle}{dp}\right|_{p=1}=\frac1{1-h}=\frac85 .\tag{A8}$$

This is the slope of (A6). The effective-medium line is therefore the tangent to the configurational average at $p=1$, for every macroscopic strain with $E_1>0$.

**No zero of the finite average.** Every configuration has non-negative energy, and the complete one occurs with probability $p^{16}$. Thus $\langle E\rangle\ge p^{16}E_1>0$ for every $p>0$. At $p=3/8$ this lower bound is 1.53 × 10⁻⁷ $E_1$. The zero at $3/8$ belongs to the effective-medium solution, while the average over the finite ensemble stays positive there.

## A.7 Braces random, sides complete

Now the sides keep the stiffness $k$, and each brace has stiffness $k$ when present. Let $s=\kappa_m/k$ be the effective brace stiffness in units of $k$. Equation (A2) applies to the braces, with their share taken from (A5):

$$s=\frac{P-h_b}{1-h_b},\qquad h_b=\frac{1+2s}{4(1+s)} .$$

The share now depends on $s$. Clearing the denominators gives $2s^2+(5-4P)s+1-4P=0$, whose non-negative root for $P\ge\tfrac14$ is

$$s=\frac{4P-5+\sqrt{16P^2-8P+17}}{4}.\tag{A9}$$

This curve starts at $P^{*}=1/4$ with slope 1 and ends at $s=1$ for $P=1$. The threshold is again a Maxwell count: 8 braces must hold the two sliding modes of the table in Section A.4. By (A7), $C_{12}=C_{44}=\kappa_m$ vanish at this threshold, whereas $C_{11}=k+\kappa_m$ tends to $k$.

The three solutions are compared below. The column for the large lattice uses $p^{*}=1/2$ and the equal-share premise examined in Section A.8.

| $p$ or $P$ | All random, four sites: $k_m/k$ | All random, $N\to\infty$: $k_m/k$ | Braces random, four sites: $\kappa_m/k$ |
|---|---|---|---|
| 0.6 | 0.360 | 0.200 | 0.409 |
| 0.8 | 0.680 | 0.600 | 0.691 |
| 0.9 | 0.840 | 0.800 | 0.843 |

The first two solutions differ by $(8p-3)/5-(2p-1)=2(1-p)/5$. The four-site medium is thus the stiffer of the two for $1/2\le p<1$.

## A.8 The large braced lattice

**All springs random.** For $N\to\infty$ there are two sides and two braces per site, and (A3) gives $h_s+h_b=1$. Equal shares are then $1/2=2d/z$. They require a suitable ratio $\kappa/k$, which exists for the following reason. As $\kappa/k\to0$ the sides alone hold every wave except those on the lines $q_x=0$ and $q_y=0$, so $h_b\to0$. As $k/\kappa\to0$ the braces alone hold every wave except those on lines, so $h_s\to0$ and $h_b\to1$. The share $h_b$ varies continuously in between and passes through $1/2$.

At that ratio, dilution multiplies both stiffnesses by the same factor,

$$\frac{k_m}{k}=\frac{\kappa_m}{\kappa}=2p-1 .$$

The shares depend on the ratio alone and stay at $1/2$. By (A7) all moduli vanish linearly at $p^{*}=1/2$.

**Braces random.** On an $L\times L$ torus the sides leave $2L$ zero modes, since each row and each column can slide along itself. Two combinations are translations. As $\kappa_m\to0$, the $2L^2$ braces carry the remaining $2L-2$ modes alone, and the threshold is

$$P^{*}_L=\frac{2L-2}{2L^2}=\frac{L-1}{L^2}.\tag{A10}$$

For $L=2$ this is $1/4$, in agreement with (A9). For $L\to\infty$ it tends to zero, the Maxwell point of the unbraced square lattice with $z=4=2d$.

The approach to this point follows from the sliding waves. Let $x$ and $y$ be the wavevector components times $\ell$. For small $\kappa_m/k$, displacements along $\hat x$ with $x$ near 0 have stiffness $kx^2+A$, where $A=2\kappa_m(1-\cos y)$ comes from the braces. The coupling to displacements along $\hat y$ enters at order $(\kappa_m/k)^2$, because $K_{xy}^2/(K_{xx}K_{yy})\le4\kappa_m^2/k^2$. The fraction of energy in the braces, integrated over $x$, is

$$\int_{-\infty}^{\infty}\frac{dx}{2\pi}\,\frac{A}{kx^2+A}=\frac12\sqrt{\frac{A}{k}}=\sqrt{\frac{\kappa_m}{k}}\,\left|\sin\frac y2\right| .$$

Its average over $y$ is $(2/\pi)\sqrt{\kappa_m/k}$. Displacements along $\hat y$ contribute equally, and the sum is divided between two braces per site. To leading order

$$h_b=\frac2\pi\sqrt{\frac{\kappa_m}{k}} .$$

Equation (A2), written as $P=h_b+(1-h_b)\kappa_m/k$, then gives

$$\frac{\kappa_m}{k}\simeq\frac{\pi^2}{4}P^2\qquad(P\to0,\;N\to\infty).\tag{A11}$$

The sum rule fixes the threshold in both kinds of disorder. It also fixes a straight line when all diluted springs keep a constant common share. When the braces alone are diluted in the large lattice, their share falls as $\sqrt{\kappa_m/k}$, and $C_{12}$ and $C_{44}$ vanish quadratically while $C_{11}$ tends to $k$.